# Static and dynamic carrier screening of LO phonons in polar semiconductors

## Result

Take a cubic polar semiconductor with transverse and longitudinal optical frequencies $\omega_{TO}$ and $\omega_{LO}$, and add $n$ carriers per unit volume. Its longitudinal modes satisfy

$$\omega^2=\omega_{TO}^2+\frac{\Delta^2}{\epsilon_c(q,\omega)},\qquad \Delta^2=\omega_{LO}^2-\omega_{TO}^2, \tag{1}$$

where $\epsilon_c$ is the dielectric function of the carriers relative to the high-frequency constant $\epsilon_\infty$.

- An adiabatic calculation uses $\epsilon_c(q,0)$, which diverges as $q\to0$ for any $n>0$. The longitudinal frequency falls to $\omega_{TO}$ and the splitting closes.
- A real long-wavelength phonon has $q\to0$ at finite $\omega$. There $\epsilon_c=1-\omega_p^2/\omega^2$, and (1) has two solutions, the upper one above $\omega_{LO}$ and the lower one below $\omega_{TO}$.

The second statement requires weakly scattered carriers; the last section shows how it fails otherwise.

Atomic units are used, so frequencies are also energies. The carriers are electrons of mass $m$ in one parabolic band, treated in the random-phase approximation. Fields vary as $e^{-i\omega t}$, and retardation is absent because the modes are longitudinal.

## Contribution 1: the ions alone

Let $w$ be the relative displacement of the two sublattices, $N$ the number of cells per volume, $M$ the reduced mass and $Z$ the Born charge. The ionic polarization is $P_i=NZw$. In a transverse mode at this level there is no macroscopic field, and the short-range forces give $\omega_{TO}$. In a longitudinal mode a field $E$ acts as well:

$$-\omega^2Mw=-M\omega_{TO}^2w+ZE .$$

Multiplying by $NZ/M$ gives

$$(\omega_{TO}^2-\omega^2)P_i=\frac{NZ^2}{M}E. \tag{2}$$

With no external charge, the longitudinal displacement field vanishes: $\epsilon_\infty E+4\pi P_i=0$. Inserting $E=-4\pi P_i/\epsilon_\infty$ in (2) yields

$$\omega^2=\omega_{TO}^2+\frac{4\pi NZ^2}{\epsilon_\infty M}.$$

The last term is therefore $\Delta^2$. The whole LO-TO splitting is the restoring force of the macroscopic field, so whatever changes that field changes the splitting.

## Contribution 2: the carriers

Carriers replace $\epsilon_\infty$ by $\epsilon_\infty\epsilon_c$, so that $E=-4\pi P_i/(\epsilon_\infty\epsilon_c)$. Equation (2), with $NZ^2/M=\epsilon_\infty\Delta^2/4\pi$, then becomes $\omega_{TO}^2-\omega^2=-\Delta^2/\epsilon_c$, which is (1).

The carrier polarization is $P_c=\epsilon_\infty(\epsilon_c-1)E/4\pi$. Substituting $E$ gives

$$\frac{P_c}{P_i}=\frac{1}{\epsilon_c}-1. \tag{3}$$

**The same result as a phonon self-energy.** The potential energy of an electron in the field of the undoped LO phonon has magnitude $4\pi NZw/(\epsilon_\infty q)$. Per unit volume, the zero-point value of $w^2$ is $1/(2NM\omega_{LO})$. The squared coupling is

$$g_q^2=\left(\frac{4\pi NZ}{\epsilon_\infty q}\right)^2\frac{1}{2NM\omega_{LO}}=\frac{4\pi}{\epsilon_\infty q^2}\,\frac{\Delta^2}{2\omega_{LO}} .$$

This is the Fröhlich coupling. Setting $\omega=0$ in (2) gives the static constant $\epsilon_0=\epsilon_\infty+\epsilon_\infty\Delta^2/\omega_{TO}^2=\epsilon_\infty\omega_{LO}^2/\omega_{TO}^2$, hence $1/\epsilon_\infty-1/\epsilon_0=\Delta^2/(\epsilon_\infty\omega_{LO}^2)$ and $g_q^2=(2\pi\omega_{LO}/q^2)(1/\epsilon_\infty-1/\epsilon_0)$.

Let $\chi_0$ be the carrier density response to the total potential, $v=4\pi/(\epsilon_\infty q^2)$ and $\epsilon_c=1-v\chi_0$. The response to the phonon potential is $\chi=\chi_0/(1-v\chi_0)$, so $v\chi=1/\epsilon_c-1$. The pole of the phonon propagator with self-energy $g_q^2\chi$ lies at

$$\omega^2=\omega_{LO}^2+2\omega_{LO}g_q^2\chi=\omega_{LO}^2+\Delta^2\left(\frac1{\epsilon_c}-1\right),$$

which is again (1). The full self-energy belongs on the phonon of the undoped crystal. One may instead start from the adiabatic frequency $\omega_{ad}$ of the doped crystal, but then only the difference may be added, $\omega^2=\omega_{ad}^2+2\omega_{LO}g_q^2[\chi(q,\omega)-\chi(q,0)]$, which gives the same pole; adding the full $g_q^2\chi$ there would count carrier screening twice.

## Contribution 3: static screening

Suppose the carriers always reach equilibrium with the instantaneous ionic field. Where their potential energy is raised by $V$, their density changes by $\delta n=-(\partial n/\partial\mu)V$ for slow spatial variation. Thus $\chi_0\to-\partial n/\partial\mu$ and

$$\epsilon_c(q,0)=1+\frac{k_s^2}{q^2},\qquad k_s^2=\frac{4\pi}{\epsilon_\infty}\frac{\partial n}{\partial\mu}.$$

For band carriers with density of states $\rho(E)$ and Fermi function $f$, $\partial n/\partial\mu=\int\rho(E)(-\partial f/\partial E)\,dE$, which is positive at any finite density and temperature. Equation (1) gives

$$\omega^2=\omega_{TO}^2+\Delta^2\frac{q^2}{q^2+k_s^2}\;\longrightarrow\;\omega_{TO}^2 . \tag{4}$$

By (3), $P_c/P_i\to-1$: the carriers cancel the ionic polarization and no field is left. The density sets how small $q$ must be, namely $q\ll k_s$, but not the limit itself.

An adiabatic phonon calculation for the doped crystal thus returns $\omega_{TO}$ at $q\to0$. It answers a static question correctly. For weakly scattered carriers, however, the static response applies only if a carrier travels much farther than $1/q$ in a time $1/\omega$, and this fails when $q\to0$. Inertia then sets the response, as shown next.

## Contribution 4: carrier inertia

At finite frequency, with occupations $f_{\mathbf k}$,

$$\chi_0=2\int\!\frac{d^3k}{(2\pi)^3}f_{\mathbf k}\frac{2d}{\omega^2-d^2},\qquad d=\frac{\mathbf k\cdot\mathbf q}{m}+\frac{q^2}{2m}.$$

If $|d|\ll\omega$ for the occupied states, $d^2$ drops from the denominator. The term linear in $\mathbf k$ averages to zero, leaving $\chi_0=nq^2/(m\omega^2)$. Therefore

$$\epsilon_c=1-\frac{\omega_p^2}{\omega^2},\qquad\omega_p^2=\frac{4\pi n}{\epsilon_\infty m}. \tag{5}$$

The response has changed sign: a free mass driven by an oscillating force is displaced against it. At zero temperature, $n=k_F^3/3\pi^2$ and the static response is $-mk_F/\pi^2$, so the ratio of dynamic to static response is $-v_F^2q^2/(3\omega^2)$. At $\omega=10v_Fq$ the full response gives $-0.0034$. At $\omega=0.1v_Fq$ it gives $0.990+0.157i$, close to static. For degenerate carriers the ratio $\omega/(v_Fq)$ decides which screening applies. For non-degenerate carriers, such as GaAs at 300 K with $n\lesssim10^{17}$ cm$^{-3}$, the thermal speed takes the place of $v_F$.

Inserting (5) in (1) gives $(\omega^2-\omega_{TO}^2)(\omega^2-\omega_p^2)=\Delta^2\omega^2$. With $X=\omega^2$ this reads

$$F(X)=X^2-(\omega_{LO}^2+\omega_p^2)X+\omega_p^2\omega_{TO}^2=0. \tag{6}$$

Direct substitution gives

$$F(\omega_{TO}^2)=-\omega_{TO}^2\Delta^2,\qquad F(\omega_{LO}^2)=F(\omega_p^2)=-\omega_p^2\Delta^2 .$$

All three are negative. Since $F$ is an upward parabola, it is negative only between its roots, so

$$\omega_-<\min(\omega_{TO},\omega_p),\qquad \omega_+>\max(\omega_{LO},\omega_p).$$

These bounds explain the shifts. At $\omega_+>\omega_p$, (5) gives $0<\epsilon_c<1$. Carrier and ionic polarizations then add, and the stronger field stiffens the mode. At $\omega_-<\omega_p$, $\epsilon_c<0$: the carriers overcancel the ions, the field reverses relative to $P_i$, and the mode falls below $\omega_{TO}$.

**Low density.** Put $X=\omega_{LO}^2+\delta$ in (6). To leading order $F'(\omega_{LO}^2)=\omega_{LO}^2-\omega_p^2\approx\omega_{LO}^2$, so $\delta=\omega_p^2\Delta^2/\omega_{LO}^2$ and

$$\omega_+-\omega_{LO}\approx\frac{\omega_p^2\Delta^2}{2\omega_{LO}^3}. \tag{7}$$

This vanishes smoothly with $n$, whereas the adiabatic limit drops from $\omega_{LO}$ to $\omega_{TO}$ as soon as $n>0$.

**High density.** The sum and product of the roots give $\omega_+^2\approx\omega_p^2+\Delta^2$ and $\omega_-^2\approx\omega_{TO}^2(1-\Delta^2/\omega_p^2)$. One mode again approaches $\omega_{TO}$, now from below, while the other follows the plasma frequency.

## Worked example: n-type GaAs

Rough typical values are $\omega_{TO}=33$ meV, $\omega_{LO}=36$ meV, $\epsilon_\infty=11$ and $m=0.067$ electron masses. At $n=10^{18}$ cm$^{-3}$ the plasma energy is $43.25$ meV. In meV$^2$, $\omega_p^2=1871$ and $\omega_{LO}^2+\omega_p^2=3167$, so

$$\omega_\pm^2=\tfrac12\left[3167\pm\sqrt{3167^2-4(1871)(1089)}\right].$$

The roots are $\omega_-=29.97$ meV (242 cm$^{-1}$) and $\omega_+=47.63$ meV (384 cm$^{-1}$). The adiabatic limit is 33 meV (266 cm$^{-1}$).

In the upper mode $\epsilon_c=0.175$ and $P_c/P_i=4.70$; in the lower, $\epsilon_c=-1.08$ and $P_c/P_i=-1.92$. These are the two signs found above.

A quantum test couples one LO phonon and one plasmon, with operators $a$ and $b$, by $C(a+a^\dagger)(b+b^\dagger)$. The plasmon's squared density amplitude per volume is $nq^2/(2m\omega_p)$, so $C^2=g_q^2nq^2/(2m\omega_p)$. Numerical diagonalization in number states gives excitations of 29.97 and 47.63 meV, in agreement with (6).

The density scan uses 300 K. Its adiabatic column is at $q=0.001$ nm$^{-1}$; its last two columns are the collisionless $q\to0$ modes.

| $n$ (cm$^{-3}$) | $k_s$ (nm$^{-1}$) | adiabatic (meV) | $\omega_-$ (meV) | $\omega_+$ (meV) |
|---|---|---|---|---|
| $10^{15}$ | 0.0080 | 33.049 | 1.25 | 36.004 |
| $10^{16}$ | 0.0251 | 33.005 | 3.96 | 36.042 |
| $10^{17}$ | 0.0767 | 33.001 | 12.38 | 36.468 |
| $10^{18}$ | 0.1899 | 33.000 | 29.97 | 47.633 |

At $10^{15}$ cm$^{-3}$, $k_s^2/q^2\approx64$, and (4) leaves $207/65\approx3.2$ meV$^2$ of the original 207 meV$^2$. The adiabatic frequency has dropped by nearly 3 meV, while the dynamic upper mode has risen by 0.004 meV, as (7) predicts.

Inertia can be isolated by reducing the carrier mass at fixed density and $q=0$. For mass factors 1, 0.1 and 0.01, the lower mode lies at 29.97, 32.81 and 32.98 meV. It approaches the adiabatic value as the carriers become light.

## Weighing the neglected effects

Each effect below is added separately to the $10^{18}$ cm$^{-3}$ example, whose collisionless $q\to0$ modes are 29.97 and 47.63 meV.

- **Collisions.** A rough mobility of 3000 cm$^2$/Vs gives $\hbar/\tau=5.8$ meV. The modes move to 30.03 and 47.47 meV, with full widths of 1.7 and 4.1 meV.
- **Finite wavevector and temperature.** At $q=0.05$ nm$^{-1}$, roughly that of near-infrared backscattering, the modes are 30.8 and 49.1 meV at zero temperature. At 300 K the phonon spectrum peaks at 31.5 and 50.2 meV.
- **Nonparabolicity.** A two-band estimate with a 1.42 eV gap raises the optical mass to 0.074 electron masses at 300 K and lowers the modes to 29.5 and 46.0 meV.

For the upper mode, the largest shift is about $+2.6$ meV, from wavevector and temperature together; nonparabolicity gives $-1.6$ meV. Neither approaches the 11.6 meV separation from $\omega_{LO}$. The lower mode is less protected: it lies only 3 meV below $\omega_{TO}$, and wavevector and temperature remove half of that at $q=0.05$ nm$^{-1}$. At 300 K its peak reaches $\omega_{TO}$ near $q\approx0.10$ nm$^{-1}$, roughly that of green-light backscattering, and lies above $\omega_{TO}$ at larger $q$. The bound $\omega_-<\omega_{TO}$ is therefore a small-$q$ statement. The upper-mode shift also grows with $q$, with the peak near 55.5 meV at $q=0.08$ nm$^{-1}$. Real samples break all three idealizations at once. The two largest shifts have opposite signs and partly cancel here, but each is a few meV, so closer agreement of the model's upper energy with a measurement would be partly accidental. Ionic damping, surface depletion and correlation beyond the random-phase approximation are not sized here.

A genuinely adiabatic closure would need $\omega_{LO}/v_F\ll q\ll k_s$. Here the two ends are about 0.10 nm$^{-1}$ (with the zero-temperature $v_F$) and 0.19 nm$^{-1}$ (with $k_s$ at 300 K), which leaves no wide window.

## Where the two-mode result fails

Friction at rate $\gamma=1/\tau$ changes the carrier inertia term from $-m\omega^2$ to $-m(\omega^2+i\gamma\omega)$, so

$$\epsilon_c=1-\frac{\omega_p^2}{\omega(\omega+i\gamma)} .$$

For $\gamma\gg\omega$ this becomes $1+i\omega_p^2/(\gamma\omega)$. If also $\omega_p^2\gg\gamma\omega$, then $|\epsilon_c|\gg1$ and (1) returns a mode near $\omega_{TO}$, even at $q\to0$. The carriers then relax toward cancellation instead of oscillating.

A round-number case keeps the GaAs lattice and mass but takes $n=2\times10^{19}$ cm$^{-3}$ and a mobility of 40 cm$^2$/Vs, far below the value used above. It illustrates the limit of strong scattering and does not describe typical n-type GaAs. Then $\omega_p=193$ meV and $\gamma=432$ meV. Since $\gamma>2\omega_p$, the plasmon alone would be overdamped. Near $\omega_{TO}$ the ratio $\omega_p^2/(\gamma\omega)$ is about 2.6, so the second condition is met only moderately. The Drude form is itself stretched here: it assumes $k_F\ell\gg1$ for a mean free path $\ell$, whereas a parabolic band with Fermi energy $E_F\approx401$ meV gives $k_F\ell=2E_F/\gamma\approx1.9$. The following numbers therefore show the trend, not a quantitative prediction. One oscillating mode remains, at 33.3 meV with a full width of 2.2 meV, and no mode lies above $\omega_{LO}$.

Collisions also matter in dilute material. At $10^{15}$ cm$^{-3}$, with the mobility held at 3000 cm$^2$/Vs, $\gamma=5.8$ meV exceeds $2\omega_-=2.5$ meV. The lower mode then no longer oscillates, and the one remaining mode sits at 36.004 meV, still just above $\omega_{LO}$. This depends on the mobility: good GaAs at this density reaches about 8000 cm$^2$/Vs at room temperature, which gives $\gamma\approx2.2$ meV, and the lower mode still oscillates but is heavily damped. The remaining values are in the numerical output.

## Calculated quantities

```
Rough n-type GaAs inputs
TO energy: 33.0 meV
LO energy: 36.0 meV
eps_inf 11.0, mass 0.067 m_e, T 300 K
density 1.0e+18 cm^-3, mobility 3000 cm2/Vs
gap 1.42 eV, lattice constant 0.565 nm
ionic reduced mass: 36.0 u
static constant eps_0: 13.09
Born charge implied by the splitting: 2.21 e
D2 = wLO^2 - wTO^2: 207.0 meV^2
Example, collisionless, q -> 0
plasma energy: 43.25 meV
lower: 29.97 meV = 241.7 cm^-1, eps_c -1.084, P_carrier/P_ion -1.923
upper: 47.63 meV = 384.2 cm^-1, eps_c 0.175, P_carrier/P_ion 4.700
number-state energies: 29.97, 47.63 meV
adiabatic limit q -> 0 (TO): 266.2 cm^-1
LO without carriers: 290.4 cm^-1
Density scan; adiabatic value at q = 0.001 nm^-1, 300 K
n(cm^-3) wp(meV) ks(nm^-1) adiabatic lower upper(meV)
1e+15 1.368 0.0080 33.0485 1.2537 36.0042
1e+16 4.325 0.0251 33.0050 3.9603 36.0420
1e+17 13.678 0.0767 33.0005 12.3774 36.4676
1e+18 43.254 0.1899 33.0001 29.9659 47.6333
upper shift above LO at 1e15 cm^-3: 0.00416 meV
same shift, low-density formula: 0.00415 meV
Lower mode when carrier inertia is reduced, q = 0
mass factor 1.00: 29.966 meV
mass factor 0.10: 32.808 meV
mass factor 0.01: 32.982 meV
Carrier response divided by its static value, T = 0
w = 0.1 vF q: 0.990 +0.157 i
w = 10 vF q: -0.00335
Neglected effects in the example
Fermi energy at T = 0: 54.4 meV
thermal energy: 25.9 meV
wLO/vF at T = 0: 0.102 nm^-1
collision energy hbar/tau: 5.76 meV
with collisions, lower: 30.03 meV, full width 1.67 meV
with collisions, upper: 47.47 meV, full width 4.09 meV
q = 0.05 nm^-1, T = 0: 30.82, 49.09 meV
q = 0.05 nm^-1, 300 K peaks: 31.50, 50.20 meV
nonparabolic optical mass, 300 K: 0.0742 m_e
nonparabolic modes: 29.49, 46.00 meV
1e15 cm^-3 with same collisions: 1 oscillating mode, 36.0041 meV
Strong scattering: n 2e+19 cm^-3, mobility 40 cm2/Vs
plasma 193.4 meV, hbar/tau 432.0 meV
1 oscillating mode: 33.33 meV, full width 2.24 meV
```
